# The intrinsic carrier density of 4H-SiC at room temperature

A numerical model of a 4H-SiC diode needs a stopping rule for its carrier densities. A rule that accepts any change below one carrier per cubic centimetre looks strict, because the doping is at least $10^{14}\ \mathrm{cm^{-3}}$. Whether it is safe depends on the intrinsic density $n_i$, which sets both the minority density and the thermal generation rate. For a doping $N_D$ the equilibrium minority density is $n_i^2/N_D$. Once this is below one per cubic centimetre, which for $N_D=10^{14}\ \mathrm{cm^{-3}}$ needs only $n_i<10^7\ \mathrm{cm^{-3}}$, even a step from zero to the full equilibrium minority density counts as no change under this rule.

## Back of the envelope

Creating an electron and a hole costs the full gap $E_g=3.26$ eV. The product of their densities therefore carries the factor $e^{-E_g/kT}$, where $k$ is Boltzmann's constant and $T$ the temperature. In an undoped crystal the two densities are equal, so each carries the square root, $e^{-E_g/2kT}$.

At 300 K, $kT=0.025852$ eV and

$$
\frac{E_g}{2kT}=\frac{3.26}{2(0.025852)}\simeq 63.05,
\qquad e^{-63.05}\simeq 4.1\times10^{-28}.
$$

The prefactor is the density of band states within thermal reach, about $2\times10^{19}\ \mathrm{cm^{-3}}$ as derived below. Hence

$$
n_i\sim(2\times10^{19})(4.1\times10^{-28})\ \mathrm{cm^{-3}}
\simeq8\times10^{-9}\ \mathrm{cm^{-3}},
$$

or about $10^{-8}$ per cubic centimetre.

## Derivation from the band states

Take a perfect, undoped crystal in thermal equilibrium, with parabolic bands and independent carriers. Measure energy from the top of the valence band, and let $\mu$ be the Fermi level. The conduction band has $M=3$ equivalent valleys, each with principal masses $m_1,m_2,m_3$.

In a periodic box of volume $V$, each valley has $V/(2\pi)^3$ wave vectors per unit volume of $k$-space, and each holds two spin states. With kinetic energy $\varepsilon=\sum_i\hbar^2k_i^2/2m_i$, the electron density is

$$
n=\frac{2M}{(2\pi)^3}\int d^3k\,
\frac{1}{e^{(E_g+\varepsilon-\mu)/kT}+1}.
$$

Near midgap the exponent is at least about 63, so the 1 in the denominator can be dropped. The integral then splits into three Gaussians:

$$
\int_{-\infty}^{\infty}e^{-\hbar^2k_i^2/2m_ikT}\,dk_i
=\frac{\sqrt{2\pi m_ikT}}{\hbar}.
$$

Multiply the three, define $m_d^3=m_1m_2m_3$, and divide by $(2\pi)^3$:

$$
n=N_c e^{-(E_g-\mu)/kT},\qquad
N_c=2M\left(\frac{m_dkT}{2\pi\hbar^2}\right)^{3/2}.
$$

A hole of kinetic energy $\varepsilon$ is an empty state at energy $-\varepsilon$. The probability that this state is empty is

$$
1-\frac{1}{e^{(-\varepsilon-\mu)/kT}+1}
=\frac{1}{e^{(\varepsilon+\mu)/kT}+1}
\simeq e^{-(\varepsilon+\mu)/kT}.
$$

The same integration gives $p=N_ve^{-\mu/kT}$, where $N_v$ has the hole masses and $M=1$. In the product the Fermi level cancels:

$$
np=N_cN_ve^{-E_g/kT}\equiv n_i^2.
$$

Neutrality requires $n=p$, so both equal

$$
n_i=\sqrt{N_cN_v}\,e^{-E_g/2kT}.
$$

Equating the two densities and taking logarithms also fixes the Fermi level:

$$
\mu=\frac{E_g}{2}+\frac{kT}{2}\ln\frac{N_v}{N_c}.
$$

For rough 4H-SiC masses, take $(0.33,0.58,0.31)$ electron masses in the conduction valleys and $(0.60,0.60,1.70)$ in one valence band. These give $N_c=1.83\times10^{19}$ and $N_v=1.96\times10^{19}\ \mathrm{cm^{-3}}$. Thus

$$
n_i=\sqrt{(1.834)(1.963)}\times10^{19}
\times4.142\times10^{-28}
=7.86\times10^{-9}\ \mathrm{cm^{-3}}.
$$

The Fermi level lies 0.9 meV above midgap. An explicit sum over plane-wave states in a periodic box, with the full Fermi function and $\mu$ found numerically from neutrality, gives the same $7.86\times10^{-9}\ \mathrm{cm^{-3}}$. This tests the integration and the dropped 1, but not the masses or the gap.

## How good is the estimate?

The gap sits in an exponent. Lowering it by 0.03 eV, with all else fixed, multiplies $n_i$ by $e^{0.03/2kT}=1.79$. The gap must also be the one at 300 K, since a low-temperature gap would be too wide.

The prefactor matters less. Further valence bands lying $\Delta_j$ below the first, with the same masses, multiply $N_v$ by $1+\sum_je^{-\Delta_j/kT}$. For rough offsets of 10 and 70 meV, the square root of this factor multiplies $n_i$ by 1.32. A second conduction band 0.12 eV up, treated in the same way, adds 0.5%. Raising all masses by 20% gives $1.2^{3/2}=1.31$, because $N_c$ and $N_v$ each scale as $m^{3/2}$ and $n_i$ contains the square root of their product. Conduction-band nonparabolicity $\alpha$ changes the energy relation to $\varepsilon(1+\alpha\varepsilon)=\sum_i\hbar^2k_i^2/2m_i$. The density of states is then proportional to $\sqrt{\varepsilon(1+\alpha\varepsilon)}\,(1+2\alpha\varepsilon)$, which to first order is the parabolic one times $1+\frac52\alpha\varepsilon$. The thermal average of $\varepsilon$ is $\frac32kT$, so $N_c$ grows by the factor $1+\frac{15}{4}\alpha kT$. For a rough $\alpha=0.5\ \mathrm{eV^{-1}}$, its square root adds about 2% to $n_i$.

If all these changes act upward together, their product is about 3.2 and $n_i$ becomes $2.5\times10^{-8}\ \mathrm{cm^{-3}}$. In the other direction, a gap wider by 0.03 eV and masses lower by 20% give $3\times10^{-9}\ \mathrm{cm^{-3}}$. For these rough inputs the result is therefore "about $10^{-8}$", to within a factor of about three, and the further digits above serve only to follow the arithmetic.

## What a density below one carrier means

No fraction of an electron is present. The volume per electron is $1/n_i=127\ \mathrm{m^3}$, a cube 5 m on a side. For a smaller crystal, $n_i$ describes an average, and what is averaged depends on whether the crystal can exchange charge with its surroundings. Let $x=n_iV$, so that $x=7.9\times10^{-9}$ for $1\ \mathrm{cm^3}$.

**Crystal in contact with a charge reservoir.** Suppose the contact holds $\mu$ at its intrinsic value and causes no band bending. Each conduction state $j$ is occupied independently with a tiny probability $f_j$, and $\sum_jf_j=x$. The chance that all are empty is

$$
\prod_j(1-f_j)\simeq e^{-\sum_jf_j}=e^{-x}.
$$

The chance of finding at least one electron is $1-e^{-x}\simeq x$. Over a time long enough for many exchanges with the reservoir, this cubic centimetre would contain an electron for about 0.25 s per year. Charging does not spoil the argument: the energy $e^2/8\pi\epsilon_0R$ of one charge on a sphere of radius $R=0.5$ cm is $1.4\times10^{-7}$ eV, far below $kT$.

**Isolated neutral crystal.** Now an electron can appear only together with a hole. For $N$ electrons spread over many sparsely occupied states, the statistical weight is $(nV)^N/N!$, where the factorial removes the ordering of identical particles. The holes contribute $(pV)^N/N!$. Since $np=n_i^2$, the probability of $N$ pairs is

$$
P(N)=\frac{1}{Z}\frac{x^{2N}}{(N!)^2},\qquad
Z=\sum_{N=0}^{\infty}\frac{x^{2N}}{(N!)^2}.
$$

For $x\ll1$ the terms $N=0$ and $N=1$ suffice:

$$
\langle N\rangle\simeq\frac{x^2}{1+x^2}\simeq x^2
=6.2\times10^{-17}.
$$

The mean is $x^2$, not $x$. The law of mass action nevertheless survives for the average of the product of electron and hole numbers. Both numbers equal $N$, and $N^2/(N!)^2=1/[(N-1)!]^2$, so

$$
\langle N^2\rangle
=\frac{1}{Z}\sum_{N=1}^{\infty}\frac{x^{2N}}{[(N-1)!]^2}
=\frac{x^2Z}{Z}=x^2.
$$

For a large crystal the ordinary density returns. The ratio of successive weights is $P(N)/P(N-1)=x^2/N^2$, which passes through 1 at $N=x$. Near this maximum, $\ln P$ has curvature $-2/x$, so the variance is about $x/2$ and the relative width is $1/\sqrt{2x}$. When $x\gg1$ the distribution is sharp and $\langle N\rangle\simeq x$. The formula $n=n_i$ is thus a bulk law, and one isolated cubic centimetre of this ideal crystal is too small for it.

## Comparison with a doped layer and a real device

Consider a lightly doped epilayer with $N_D=10^{14}$ donors per cubic centimetre, each level 0.10 eV below the conduction band. With two spin states for the neutral donor, the ratio of neutral to ionized donors is

$$
2e^{(\mu-E_D)/kT}=\frac{2n}{N_c}e^{0.10\,\mathrm{eV}/kT}
\simeq5\times10^{-4},
$$

where $E_D$ is the donor level. Nearly all donors are ionized, so $n\simeq N_D$ and

$$
p=\frac{n_i^2}{N_D}
=\frac{(7.86\times10^{-9})^2}{10^{14}}
=6.2\times10^{-31}\ \mathrm{cm^{-3}}.
$$

Even this light doping moves the electron density by 22 powers of ten from the intrinsic value.

Heating changes $n_i$ quickly. Differentiating $\ln n_i=\text{const}+\frac32\ln T-E_g(T)/2kT$ gives

$$
\frac{d\ln n_i}{dT}=\frac{3}{2T}
+\frac{E_g-T\,dE_g/dT}{2kT^2}.
$$

With a rough gap slope of $-3\times10^{-4}$ eV/K, $n_i$ doubles about every 3 K near 300 K ($\ln2$ divided by the slope at 300 K is 3.1 K). It reaches about $3\times10^3\ \mathrm{cm^{-3}}$ at 500 K. Extending the same linear gap much further, it equals the doping near 1200 K, which is a rough extrapolation.

The intrinsic density also sets thermal generation in a depleted region. Let $N_t$ traps per unit volume capture electrons and holes with the same coefficient $c=1/(\tau N_t)$, where $\tau$ is the carrier lifetime, and give the trap no extra degeneracy. Let $t$ be the trap energy above the intrinsic Fermi level, in units of $kT$. In equilibrium, emission balances capture for each carrier separately. If $f$ is the filled fraction, the electron emission rate $e_n$ obeys

$$
e_nf=cn(1-f)\quad\Rightarrow\quad
e_n=cn\frac{1-f}{f}=cn_ie^{t}.
$$

The last step uses $n=n_ie^s$ and $f/(1-f)=e^{s-t}$, where $s$ is the Fermi level measured in the same way as $t$. The corresponding balance for holes gives $e_p=cn_ie^{-t}$. Now remove the free carriers and assume that the field leaves these emission rates unchanged. Steady trap filling requires $e_nf=e_p(1-f)$, so $f=e_p/(e_n+e_p)$ and the generation rate is

$$
G=N_te_nf=N_t\frac{e_ne_p}{e_n+e_p}
=\frac{n_i}{2\tau\cosh t}.
$$

It is largest for $t=0$. With $\tau=1\ \mu\mathrm{s}$, this maximum is

$$
G=\frac{7.86\times10^{-9}}{2\times10^{-6}}
=3.9\times10^{-3}\ \mathrm{cm^{-3}\,s^{-1}}.
$$

A depleted region of $1\ \mathrm{mm^2}$ by $10\ \mu\mathrm{m}$ has volume $10^{-5}\ \mathrm{cm^3}$. If it held no free carriers anywhere and its traps had reached steady filling, it would generate about 1.2 pairs per year, a mean current of $6\times10^{-27}$ A. This is a formal long-time limit: midgap traps approach steady filling in a time $1/(e_n+e_p)=\tau N_t/2n_i$, about 2 million years for a rough $N_t=10^{12}\ \mathrm{cm^{-3}}$. Before then, emission depends on how the traps were filled at the start.

These parameters are rough but belong to a real regime: the doping is at the light end for SiC epilayers, and depleting a width $w=10\ \mu\mathrm{m}$ takes little voltage. The bare donor charge makes the field fall linearly across the layer, from a peak $F=eN_Dw/\epsilon$ to zero, so the band bending is $Fw/2$ in volts. With a permittivity $\epsilon=9.7\,\epsilon_0$, the peak field is 0.019 MV/cm and the band bending 9.3 V. This field is about a hundredth of a rough breakdown scale of 2 MV/cm. It can still matter for emission: if the trap's charge attracts the escaping carrier, the field lowers the escape barrier by up to $\sqrt{e^3F/\pi\epsilon}\simeq0.03$ eV, slightly more than $kT$. The unchanged emission rates used above leave this out.

Removing the free carriers is also an idealization. For the space charge, a layer counts as depleted once $n$ is far below the doping, but the generation formula needs $n$ and $p$ far below $n_i$. If the electrons stay in equilibrium with the neutral material next to the layer, $n$ falls to $n_i$ only where the band bending reaches $kT\ln(N_D/n_i)\simeq1.32$ eV. The bending grows as the square of the distance from the neutral edge, so this happens at $10\sqrt{1.32/9.33}\simeq3.8\ \mu\mathrm{m}$. Closer to the edge, midgap traps stay mostly filled and generate little. Within this model and at steady trap filling, 1.2 pairs per year is therefore an upper estimate for the layer; the remaining $6.2\ \mu\mathrm{m}$ give about 0.8. It does not bound the earlier transient: in n-type material the traps start full and emit electrons at $N_te_n=n_i/\tau=2G$ with almost no holes, which over most of the layer adds up to more than 1.2 electrons per year. A power diode blocking a high voltage has a much larger field, and leakage through defects, surfaces or tunnelling is outside this model. The current above is therefore not a leakage prediction.

Background ionization is another omission, and its size can be estimated. Take one cosmic muon per square centimetre per minute, an energy loss of 6 MeV/cm, and 8 eV per pair, all rough values. The mean pair generation is

$$
\frac{1}{60}\,\frac{6\times10^6}{8}
=1.25\times10^4\ \mathrm{cm^{-3}\,s^{-1}}.
$$

In undepleted material of the same doping, much thicker than the diffusion length, most carriers recombine before they can diffuse out. For a rough hole diffusion coefficient $D=3\ \mathrm{cm^2/s}$ this length is $\sqrt{D\tau}\simeq17\ \mu\mathrm{m}$, so a layer of $10\ \mu\mathrm{m}$ beside a junction would be too thin. If the excess density along a track spreads to well below the doping in a time much shorter than the lifetime, multiplication by the $1\ \mu\mathrm{s}$ lifetime gives a mean excess density of $0.0125\ \mathrm{cm^{-3}}$, about 1.6 million times $n_i$. This too is an average: the pairs arrive in rare, short bursts.

Equilibrium itself is an idealization. In a large trap-free crystal with radiative coefficient $B$, the density obeys $dn/dt=B(n_i^2-n^2)$. Separating variables and starting from $n=0$ gives

$$
\frac{1}{n_i}\operatorname{artanh}\frac{n}{n_i}=Bt
\quad\Rightarrow\quad n=n_i\tanh(Bn_it),
$$

where $t$ is now time. For a rough $B=10^{-12}\ \mathrm{cm^3/s}$, the build-up time $1/(Bn_i)$ is $4\times10^{12}$ years. This $B$ is generous: $Bn_i^2$ must equal the rate at which thermal photons are absorbed, and $10^{-12}\ \mathrm{cm^3/s}$ would need an absorption coefficient of about $400\ \mathrm{cm^{-1}}$ right at the band edge, more than an indirect edge is expected to supply. A smaller $B$ only lengthens the time. Thermal equilibrium here is a reference state that defines $n_i$, not a condition that such a crystal would reach in practice.

The stopping rule can now be judged. At 300 K, an absolute tolerance of one carrier per cubic centimetre exceeds $n_i$ by eight powers of ten and the minority density by thirty. It may be adequate for the space charge, which the dopants and majority carriers dominate, but it does not guarantee that the equilibrium minority density is resolved, since a slowly converging iteration can stop far above it. A tolerance on relative changes, or on changes in the logarithms of the densities, at least measures the minority density on its own scale. It is still no guarantee, because a slow iteration can take small relative steps while far from the solution. The remaining error must be estimated too, for example from the rate at which successive changes shrink. The numerical output below lists the main inputs and results.

## Computed results

```
electron masses: 0.33 0.58 0.31 m_e; valleys: 3
hole masses: 0.6 0.6 1.7 m_e
temperature: 300 K
gap: 3.26 eV
thermal energy kT: 0.025852 eV
gap/(2kT): 63.051
Boltzmann factor exp(-gap/2kT): 4.142e-28
Nc: 1.834e+19 cm^-3
Nv: 1.963e+19 cm^-3
n_i formula: 7.859e-09 cm^-3
n_i state sum: 7.859e-09 cm^-3
Fermi level minus midgap: 0.8811 meV
volume per electron: 127.2 m^3
edge of that cube: 5.03 m
open 1 cm^3: chance of an electron: 7.859e-09
open 1 cm^3: occupied time per year: 0.2478 s
closed neutral 1 cm^3: mean pairs: 6.176e-17
charging energy, 0.5 cm sphere: 1.44e-07 eV
gap lower by 0.03 eV: n_i factor: 1.786
valence bands at 10, 70 meV: n_i factor: 1.321
conduction band at 0.12 eV: n_i factor: 1.005
nonparabolicity 0.5/eV: n_i factor: 1.024
all masses up 20%: n_i factor: 1.315
gap slope: -0.0003 eV/K
n_i doubling interval at 300 K: 3.137 K
n_i at 500 K: 3045 cm^-3
donor density: 1e+14 cm^-3
donor depth: 0.1 eV
un-ionized donor fraction: 0.0005214
minority hole density: 6.176e-31 cm^-3
rough temperature for n_i = donors: 1.2e+03 K
carrier lifetime: 1e-06 s
midgap-trap generation: 0.003929 cm^-3 s^-1
depleted area: 0.01 cm^2
depleted width: 10 um
depleted volume: 1e-05 cm^3
ideal pairs generated per year: 1.239
ideal generation current: 6.296e-27 A
band bending for depletion: 9.327 V
peak field: 0.01865 MV/cm
rough breakdown scale: 2 MV/cm
radiative coefficient: 1e-12 cm^3/s
radiative build-up time: 4.035e+12 years
muon flux: 1 cm^-2 min^-1
muon energy loss: 6 MeV/cm
energy per electron-hole pair: 8 eV
muon pair generation: 1.25e+04 cm^-3 s^-1
muon mean excess density: 0.0125 cm^-3
muon excess / n_i: 1.591e+06
```
